# A field can speed up a neutral vacancy without making it drift

Let a defect hop along a line between sites separated by a lattice translation $a$, in a uniform static field $E$ at temperature $T$. Let $\Gamma_0$ be its zero-field rate of jumping to one chosen neighbour. The field can do two kinds of work on it. It does work $qaE$ over a complete hop if the defect carries charge $q$, and it lowers the saddle by $pE$ if the saddle configuration has an extra dipole $p$. Let $k$ be the Boltzmann constant. If no other quantities matter, as in the hopping model below, dimensional analysis gives the mean velocity the form

$$v=a\Gamma_0F(u,w),\qquad u=\frac{pE}{kT},\qquad w=\frac{qaE}{kT}.$$

This form does not yet forbid drift at $q=0$. A symmetry does. Take one bond and read it backwards, from its right-hand site to its left-hand site. The forward and reverse rates exchange names, so their difference changes sign. The work $qaE$ also changes sign. The term $pE$ does not, because both jumps pass through the same saddle configuration in the same field. Therefore

$$F(u,-w)=-F(u,w),\qquad F(u,0)=0.$$

A neutral defect can have a field-dependent jump rate, but between equivalent sites it has no net velocity.

## The belief and its attraction

The opposing belief deserves a fair statement. A neutral oxygen vacancy in a high-k oxide has a saddle dipole $p$ along the hop. The field lowers the barrier for a jump along $p$. A jump the other way seems to be a jump against $p$, so its barrier should rise by the same amount. The two rates would be $\Gamma_0e^{u}$ and $\Gamma_0e^{-u}$, giving

$$v_{\rm false}=a\Gamma_0(e^{u}-e^{-u})=2a\Gamma_0\sinh u .$$

The first half of this reasoning is sound: the field does change the barrier, and the rate responds exponentially. The result also resembles the law for a charged ion, $2a\Gamma_0\sinh(qaE/2kT)$. Matching the arguments shows what has been assumed: the neutral defect has been given a charge $2p/a$.

The error lies in reversing the dipole along with the direction of travel. A dipole belongs to an arrangement of ions and electrons. A film of the jump run backwards shows the same saddle arrangement, with the same dipole.

## What neutral means during a jump

Let $P(x)$ be the total dipole along the field when the defect is at path coordinate $x$. Its effective charge is defined by a complete hop:

$$P(x+a)-P(x)=qa.$$

For an oxygen vacancy, formal charges make the bookkeeping visible. When the vacancy moves by $+a$, an O$^{2-}$ ion moves by $-a$ and changes the dipole by $(-2e)(-a)=+2ea$, where $e$ is the elementary charge. In the neutral vacancy two trapped electrons accompany the vacancy, and they contribute $(-2e)(+a)=-2ea$. The sum is zero. If the electrons are absent, $+2ea$ remains and the vacancy moves as a charge $q=+2e$.

The cancellation is required only between the end points. Halfway through the jump the ion and the electrons need not have moved in proportion, so a neutral vacancy may have a saddle dipole.

## The rates, with every sign

Assume that the defect stays in one charge state throughout a jump and that the film is thermally equilibrated. To first order in the field, the energy along the path is

$$W(x)=W_0(x)-EP(x).$$

Number the sites by $n$. Since $P$ increases by $qa$ per hop,

$$W_{n+1}=W_n-qaE.$$

For the saddle between them, define $p$ by

$$P_{\rm saddle}=P_n+\tfrac12qa+p.$$

Thus $p$ is the dipole left after a charge $q$ placed at the midpoint has been accounted for. If a charged defect has its saddle displaced by $\delta$ from the midpoint, $p$ includes a contribution $q\delta$. Reversing the sign of $q$ then also changes $u$, so the oddness of $F$ in $w$ holds only at fixed $u$; on the asymmetric continuous barrier used below, the speeds at $w=+1$ and $w=-1$ differ by 4%. For $q=0$ there is no such ambiguity, and $p$ is the difference between the saddle and site dipoles. Here $E$ is the macroscopic field and $p$ is minus the derivative of the neutral barrier with respect to it, so no further local-field factor multiplies $pE$.

With $Q$ the zero-field barrier,

$$W_{\rm saddle}=W_n+Q-\tfrac12qaE-pE.$$

The forward barrier is measured from $W_n$ and the reverse barrier from $W_{n+1}$:

$$B_+=W_{\rm saddle}-W_n=Q-pE-\tfrac12qaE,$$

$$B_-=W_{\rm saddle}-W_{n+1}=Q-pE+\tfrac12qaE.$$

The charge term changes sign because the starting energy has changed. The dipole term keeps its sign because the saddle has not. Taking an attempt frequency $\nu$ independent of field, and $\Gamma_0=\nu e^{-Q/kT}$, we obtain

$$k_\pm=\nu e^{-B_\pm/kT}=\Gamma_0e^{u}e^{\pm w/2}.$$

These are rates for the two directions across one bond. Lattice translation makes the left jump from $n$ equivalent to the left jump from $n+1$, so they are also the right and left rates from any one site.

To turn rates into motion, let $\Pi_n$ be the probability of finding the defect at $n$:

$$\frac{d\Pi_n}{dt}=k_+\Pi_{n-1}+k_-\Pi_{n+1}-(k_++k_-)\Pi_n.$$

A right jump changes $n$ by $+1$ and a left jump by $-1$. Hence

$$\frac{d\langle n\rangle}{dt}=k_+-k_-.$$

The same jumps change $n^2$ by $2n+1$ and $-2n+1$, so

$$\frac{d\langle n^2\rangle}{dt}=2(k_+-k_-)\langle n\rangle+k_++k_-.$$

Subtracting $d\langle n\rangle^2/dt=2\langle n\rangle(k_+-k_-)$ leaves a variance that grows at the rate $k_++k_-$. Since $x=na$ and the variance of $x$ grows as $2Dt$,

$$v=a(k_+-k_-)=2a\Gamma_0e^{u}\sinh\frac w2,$$

$$D=\frac{a^2}{2}(k_++k_-)=a^2\Gamma_0e^{u}\cosh\frac w2.$$

For a neutral defect $w=0$, and

$$k_+=k_-=\Gamma_0e^{u},\qquad v=0,\qquad D=a^2\Gamma_0e^{u}.$$

The saddle dipole controls how often the defect jumps; the charge supplies the bias. For a charged defect with $|w|\ll1$, $\sinh(w/2)\simeq w/2$ gives $v\simeq DqE/kT$, the Einstein relation. The saddle dipole enters this velocity only through the factor $e^u$ in $D$, so its effect begins at second order in the field.

The conclusion does not depend on picturing the motion as instantaneous hops. It was tested on continuous overdamped motion over an asymmetric periodic barrier of about $12kT$. With $q=0$ and the saddle lowered by $1kT$, the right and left rates agreed to within numerical error, $4\times10^{-10}$ of their sum, while both grew by a factor 2.63. The hopping formula gives $e^{u}=2.72$ at $u=1$. That formula uses the dipole only at the exact site and saddle points. For a high barrier, the overdamped rate is inversely proportional to the product of $\int e^{W/kT}dx$ and $\int e^{-W/kT}dx$ over one period. In the model tested, the first integral samples dipoles below the peak value around the saddle, and the second samples dipoles above zero around the site. Both reduce the gain. With a charge added so that $w=1$, the ratio of right to left rates became 2.72, as $e^w$ requires.

## When symmetry permits the dipole

Suppose that inversion about the bond midpoint is a symmetry of the crystal and that the jump has a single saddle. Inversion maps that saddle onto itself but reverses its dipole, so $p=-p=0$. A single nonzero $p$ along the hop therefore needs a polar crystal or a locally asymmetric path.

Inversion may instead exchange two distinct saddles on the same bond, with dipoles $p$ and $-p$. Each carries half the zero-field rate, and the total in either direction is

$$k_+=k_-=\frac{\Gamma_0}{2}(e^u+e^{-u})=\Gamma_0\cosh u.$$

Such a rate does not depend on the polarity of the field. With a single polar saddle it does: reversing $E$ replaces $e^u$ by $e^{-u}$, provided the crystal keeps its polarization. In a ferroelectric, a strong enough reversed field switches the polarization and with it the sign of $p$. Even a polarity-dependent jump rate is thus no evidence of drift.

## A vacancy that does prefer one direction

One could object that a real site may have different saddles on its two sides. Then the vacancy really does jump more readily one way. The simplest case has two kinds of site, A and B, with equal energies and alternating saddle dipoles. Going right, the A-to-B saddle has dipole $+p$ and the next B-to-A saddle has $-p$. Define

$$\alpha=\Gamma_0e^u,\qquad \beta=\Gamma_0e^{-u}.$$

From A the right and left rates are $\alpha$ and $\beta$. From B they are $\beta$ and $\alpha$, since the left jump from B recrosses the saddle with dipole $+p$. For $u>0$ the vacancy prefers to go right from A and left from B.

Let $s$ be the probability of being on an A site minus that of being on a B site. Every jump changes the kind of site, and the total escape rate is $\alpha+\beta$ from either, so

$$\frac{ds}{dt}=-2(\alpha+\beta)s,\qquad \frac{d\langle x\rangle}{dt}=a(\alpha-\beta)s.$$

If the vacancy starts on A, then $s=e^{-2(\alpha+\beta)t}$. Integrating the velocity over all time gives

$$\langle x\rangle_\infty=\frac a2\,\frac{\alpha-\beta}{\alpha+\beta}=\frac a2\tanh u.$$

The shift never exceeds half a hop. A vacancy starting on B shifts by the opposite amount, and an equal mixture has no mean shift at any time.

The spreading is more surprising. Let a steady flux $J$ pass through successive sites with occupations $c_A$, $c_B$ and $c_{A'}$. Across the two bonds

$$J=\alpha(c_A-c_B)=\beta(c_B-c_{A'}).$$

Dividing by the rates and adding eliminates $c_B$:

$$c_A-c_{A'}=J\left(\frac1\alpha+\frac1\beta\right).$$

The number per unit length is $c/a$, and it changes over a distance $2a$. Fick's law therefore reads $J=D(c_A-c_{A'})/(2a^2)$, and

$$D=\frac{2a^2}{1/\alpha+1/\beta}=\frac{a^2\Gamma_0}{\cosh u}.$$

The escape rate $\alpha+\beta=2\Gamma_0\cosh u$ has risen, yet diffusion has slowed. The vacancy spends its extra jumps going back and forth over the easy bond, while long-range travel must also cross the hard one.

The absence of steady drift extends to any finite repeating cell. Let its site energies be $U_i$ and its saddle energies $S_{ij}$, all periodic in the presence of the field, with a common attempt frequency. The rate from $i$ to $j$ is $k_{ij}=\nu e^{-(S_{ij}-U_i)/kT}$, so

$$e^{-U_i/kT}k_{ij}=\nu e^{-S_{ij}/kT}=e^{-U_j/kT}k_{ji}.$$

With Boltzmann occupations the flux across every bond vanishes, and so does the velocity. If the sites are connected, any starting distribution within the cell relaxes to this one and leaves a finite displacement. A charge breaks the premise, because the energies then fall by a fixed amount from each cell to the next.

## A number from a hot spot

Consider a hot spot in an electrically stressed HfO$_2$ gate stack. The film is 5 nm thick with 2 V across it, so $E=0.4$ V/nm, or 4 MV/cm. Take $T=900$ K, $a=0.26$ nm, $Q=2.4$ eV and $\nu=10^{13}$ Hz as rough values for a neutral oxygen vacancy. The saddle dipole, $p=0.1\,e$ nm or 4.8 D, is a chosen parameter. We use the case of one kind of site and one saddle dipole. For HfO$_2$ this is an idealization, because neighbouring oxygen sites 0.26 nm apart are not joined by a lattice translation. The formulas still hold, with $a$ the hop length along the field, if a glide or screw operation that preserves the field direction carries each site and saddle to the next. The symmetry of the polar orthorhombic phase allows this along its polar axis. Other oxygen neighbours lie at similar distances, so the example also assumes that hops off this chain are negligible and that the polar phase persists at 900 K. It does not describe every HfO$_2$ film.

The barrier falls by $pE=0.1\times0.4=0.04$ eV. Since $kT=0.0776$ eV,

$$u=\frac{0.04}{0.0776}=0.516,\qquad e^u=1.67.$$

The rate to one neighbour rises from 0.364 to 0.609 s$^{-1}$. The diffusion constant becomes

$$D=(0.26\ \mathrm{nm})^2(0.609\ \mathrm{s}^{-1})=0.0412\ \mathrm{nm^2/s},$$

or $4.1\times10^{-16}$ cm$^2$/s. In 20 s the root-mean-square displacement is

$$\sqrt{2Dt}=\sqrt{2(0.0412)(20)}=1.28\ \mathrm{nm},$$

if the film surfaces are ignored. The mean displacement is zero.

The false formula instead gives 0.102 nm/s, a directed shift of 2.0 nm in the same 20 s. That would be a large part of the film thickness. It amounts to giving the neutral vacancy a charge $2p/a=0.2e/0.26=0.77e$.

With the alternating dipoles of the previous section and the same $u$, a vacancy starting on an A site ends with a mean shift of 0.062 nm. Its escape rate is 1.14 times the zero-field value, and its diffusion constant is 0.88 times the zero-field value.

## What could produce a real drift

The result is very sensitive to the assumption that the vacancy stays neutral. Suppose that it is doubly ionized for a fraction $f$ of the time, with $f$ the same at every site and charge exchange taking place only at the sites. The neutral periods contribute no mean velocity, so $v=fv_{2+}$. With a rough barrier of 0.7 eV for the 2+ vacancy, and no extra saddle dipole, the charged formula gives $v_{2+}=1.1\times10^9$ nm/s. The fraction that reproduces the false velocity is

$$f=\frac{0.102}{1.1\times10^9}\simeq9\times10^{-11}.$$

In 20 s this is about 2 ns of ionized time, averaged over many vacancies. An individual vacancy could remain neutral throughout, or cross much of the film in one charged episode.

To relate $f$ to a Fermi level, suppose that electrons are in local equilibrium and only the neutral and 2+ states matter. Let the local quasi-Fermi level lie $h$ above the (2+/0) transition level. Keeping $f$ the same at every site requires this level to tilt with the bands. A flat Fermi level would change $h$ by 0.10 eV, and $f$ by a factor of about 15, at each hop along the field. Removing two electrons to the Fermi level costs $2h$, so, without degeneracy factors,

$$\frac f{1-f}=e^{-2h/kT},\qquad h=\frac{kT}{2}\ln\frac{1-f}{f}=0.90\ \mathrm{eV}.$$

This value has two limits. First, $v=fv_{2+}$ ignores the film surfaces. The 2+ vacancy crosses 5 nm in about 4.5 ns, so longer charged episodes are cut short. To match the false shift over 5 s from the centre of the film, episodes of 10 ns need $f\simeq6\times10^{-10}$ ($h=0.82$ eV), and episodes of 1 $\mu$s need $f\simeq5.5\times10^{-8}$ ($h=0.65$ eV). Second, the 1+ state need not be negligible: with both of its transition levels at the (2+/0) level, a spin degeneracy of 2 and an assumed barrier of 1.55 eV, it would add 0.15 nm/s at $h=0.90$ eV. For these parameters and charged episodes well below a nanosecond, a Fermi level closer than 0.90 eV to the transition level gives an average drift larger than the false one. That drift is due to charge; observing it would not confirm the dipole formula.

Gradients also lie outside the symmetry argument. If the field varies, the saddles to the right and left of a site are lowered by different amounts. A neutral vacancy with no dipole at its sites then has the mean velocity

$$v=a(k_{n+1/2}-k_{n-1/2})\simeq\frac{dD}{dx}=D\frac p{kT}\frac{dE}{dx},$$

where the half-integer labels denote the two bonds. For a 10% field change across the film this is $4\times10^{-4}$ nm/s. It is not a flux in a uniform population: the flux across each bond is $k_{n+1/2}(c_n-c_{n+1})$, which vanishes when all the occupations are equal.

A temperature gradient can matter more. Taking the heat of transport equal to the barrier sets the scale

$$v_T\sim D\frac{Q}{kT^2}\frac{dT}{dx}.$$

A drop of 100 K across the film gives 0.028 nm/s, about 28% of the false velocity, at the point where $T=900$ K. This is a local value: $D$ is about 45 times smaller at 800 K. For a thermal conductivity near 1 W/(m K) the gradient carries about $2\times10^{10}$ W/m$^2$. Supplied by Joule heating at 2 V, that needs a current of order $10^6$ A/cm$^2$, far from the equilibrium assumed above. The actual heat of transport could change both size and sign.

An induced dipole adds a term quadratic in the field. For an assumed excess polarizability volume of 0.01 nm$^3$, its energy is 0.0006 eV in the bare macroscopic field. Applying a Lorentz local-field factor for relative permittivity 20 would give 0.030 eV, comparable with $pE$. This is only a sensitivity figure, because the assumed volume is too large for the Lorentz factor to be reliable in such a polarizable solid. If an energy of 0.030 eV belonged to the saddle alone, it would change the rate appreciably, but equally in both directions. If it lowered site and saddle alike, it would leave the rate in a uniform field unchanged, but the 10% field gradient would pull the vacancy at about $6\times10^{-4}$ nm/s. The leading tunnelling correction raises the rate by about 1%, again in both directions.

Set beside a real gate stack, the example is extreme. Its field is 80% of a rough cold breakdown field of 5 MV/cm, and a conducting hot spot need not support a uniform 2 V drop. At an operating temperature of 398 K, with the field held fixed, the same barrier implies a mean wait of about $10^9$ years for any jump. Neutral-vacancy migration is then negligible in this model. Amorphous films also have unequal sites and a spread of barriers and dipoles, which would change the diffusion constant. Permanent neutrality is a delicate assumption: with the barriers assumed here, and charged episodes short compared with the 4.5 ns crossing time, an ionized fraction of about $10^{-10}$ moves the mean velocity from zero to the false value.

The field may also vary in time. With one site per cell, the right and left rates stay equal at each instant if they follow the instantaneous field. With several sites per cell, the Boltzmann occupations remain stationary if only the saddle energies follow the field. If the sites carry different dipoles, the stationary argument no longer applies: an alternating field can then drive a net drift of a neutral defect, and such a cell needs its own calculation. The same holds if current through the oxide changes the charge state during a jump, because the forward and reverse paths then need not share one equilibrium saddle energy.

Faster spreading of vacancies under bias is therefore no proof that neutral vacancies drift. Nor does it prove that the neutral $D$ has changed, since rare ionized episodes also broaden the distribution. To establish drift of a neutral population, a measurement must show a directed flux that remains when concentration, field and temperature are uniform and ionization has been excluded. The values used here are collected in the numerical output below.

## Values computed for the example and the checks

```
Film thickness: 5 nm
Voltage across film: 2 V
Field: 4 MV/cm
Hot-spot temperature: 900 K
Thermal energy kT: 0.07756 eV
Hop length: 0.26 nm
Neutral barrier: 2.4 eV
Attempt frequency: 1e+13 Hz
Saddle dipole: 0.1 e nm
Saddle dipole, converted: 4.803 D
Barrier lowering pE: 0.04 eV
u = pE/kT: 0.5158
Rate factor exp(u): 1.675
Zero-field rate to one neighbour: 0.3636 1/s
Rate to one neighbour in field: 0.609 1/s
Diffusion constant, zero field: 2.458e-16 cm2/s
Diffusion constant in field: 4.117e-16 cm2/s
Observation time: 20 s
Rms displacement (unbounded chain): 1.283 nm
Mean displacement from chain: 5.6e-16 nm
False drift velocity: 0.1019 nm/s
False drift distance: 2.038 nm
Continuum u=1: rate gain: 2.628
Continuum u=1: exp(u): 2.718
Continuum neutral |R-L|/(R+L): 4.4e-10
Continuum charged w=1: R/L: 2.718
Continuum charged v / formula v: 0.9695
Alternating: final mean shift: 0.06167 nm
Alternating: escape-rate factor: 1.136
Alternating: D / zero-field D: 0.8803
Three-site neutral |v|/(a G0): 4.7e-17
Three-site charged w=0.3: v/(a G0): 0.2959
Barrier assumed for 2+ vacancy: 0.7 eV
Rate of 2+ to one neighbour, no field: 1.203e+09 1/s
Drift velocity of 2+ vacancy: 1.114e+09 nm/s
2+ fraction giving false velocity: 9.149e-11
Fermi level above (2+/0) for it: 0.8963 eV
Assumed field change across film: 10 %
Field-gradient mean velocity: 0.0004246 nm/s
Assumed polarizability volume: 0.01 nm3
Assumed relative permittivity: 20
Induced-dipole energy, bare: 0.0005556 eV
Same with Lorentz field squared: 0.02988 eV
Its velocity in field gradient: 0.0006343 nm/s
Assumed temperature drop over film: 100 K
Thermal drift, heat = barrier: 0.02831 nm/s
Tunnelling factor on rate: 1.012
Rough cold breakdown field: 5 MV/cm
Field / breakdown field: 0.8
Operating temperature: 398 K
Rate to one neighbour there: 1.306e-17 1/s
Mean wait for any jump there: 1.214e+09 years
```
